# Why Trilinear Polar Coupling in Fluorite Needs X Modes of Opposite Parity: a numerical check

```python
# RESULT UNDER TEST
# In cubic fluorite HfO2 a uniform polar shift p couples as p*Q1*Q2 to two
# X-point modes of the same arm only if Q1 and Q2 have opposite parity under
# inversion about a hafnium site. Mirrors then select the surviving products.
# SYMBOLS (lengths in nm, energies in eV per 12-atom cubic cell)
#   p_i : uniform shift of all oxygens along i, hafnium fixed
#   L_i : oxygen shift along i with sign sin(2 pi z/a)                (layers)
#   C_i : oxygen shift along i with sign sin(2 pi x/a) sin(2 pi y/a)  (columns)
#   H_i : hafnium shift along i with sign cos(2 pi z/a)
#   gamma : coefficient of p_x L_y C_z ;  K : stiffness of p_x
#   g : third derivative d3E/dxdydz for one oxygen in its hafnium cage
# The energy is a rigid-ion model: Ewald Coulomb sum with conducting boundary
# plus an exponential Hf-O repulsion. No symmetry is imposed on it.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import newton
from scipy.special import erfc

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
TO_UC_CM2 = sc.e * 1e18 * 100                         # e/nm^2 -> uC/cm^2
EDGE, RANGE = 0.51, 0.035
CHARGE = np.array([4.0] * 4 + [-2.0] * 8)
HF = np.array([[0, 0, 0], [.5, .5, 0], [.5, 0, .5], [0, .5, .5]])
OX = np.array(list(itertools.product((.25, .75), repeat=3)))
SITES = np.vstack([HF, OX])
IS_HF = np.arange(12) < 4
CAGE = np.where(IS_HF, 0.0, np.prod(np.sin(2 * np.pi * SITES), axis=1))
STEP = 5e-4


def build_crystal(edge, strength, rho, unequal=0.0, alpha=4.5):
    """Return energy(displacements); 'unequal' makes the two cages differ."""
    pos = SITES * edge
    first, second = np.triu_indices(12)
    images = np.array(list(itertools.product(range(-3, 4), repeat=3))) * edge
    vec = (pos[second] - pos[first])[:, None, :] + images[None, :, :]
    dist = np.linalg.norm(vec, axis=2)
    pair, image = np.nonzero((dist > 1e-9) & (dist < 1.25))
    base = vec[pair, image]
    i, j = first[pair], second[pair]
    weight = np.where(i == j, 0.5, 1.0)
    coul = weight * COULOMB * CHARGE[i] * CHARGE[j]
    rep = weight * strength * (IS_HF[i] != IS_HF[j])
    rep = rep * (1 + unequal * (CAGE[i] + CAGE[j]))
    grid = np.array(list(itertools.product(range(-6, 7), repeat=3)))
    grid = grid[len(grid) // 2 + 1:]                  # one of each +k, -k pair
    kvec = 2 * np.pi * grid / edge
    k2 = np.sum(kvec**2, axis=1)
    keep = k2 / (4 * alpha**2) < 40
    kvec, k2 = kvec[keep], k2[keep]
    kweight = 4 * np.pi * COULOMB / edge**3 * np.exp(-k2 / (4 * alpha**2)) / k2
    self_term = -COULOMB * alpha / np.sqrt(np.pi) * np.sum(CHARGE**2)

    def energy(u):
        d = base + u[j] - u[i]
        r = np.sqrt(np.einsum('ij,ij->i', d, d))
        real = np.sum(coul * erfc(alpha * r) / r + rep * np.exp(-r / rho))
        phase = kvec @ (pos + u).T
        s2 = (np.cos(phase) @ CHARGE)**2 + (np.sin(phase) @ CHARGE)**2
        return real + np.sum(kweight * s2) + self_term
    return energy


def zero_pressure_strength(edge, rho):
    rest, d = np.zeros((12, 3)), 1e-4

    def slope(s):
        return (build_crystal(edge + d, s, rho)(rest)
                - build_crystal(edge - d, s, rho)(rest)) / (2 * d)
    s0 = slope(0.0)
    return -1000.0 * s0 / (slope(1000.0) - s0)


def pattern(signs, direction):
    u = np.zeros((12, 3))
    u[:, direction] = signs
    return u


def arm_modes(axis):
    """Nine X modes of one arm: three layer, three column, three hafnium."""
    others = [c for c in range(3) if c != axis]
    s = np.sin(2 * np.pi * SITES)
    layer = np.where(IS_HF, 0, s[:, axis])
    column = np.where(IS_HF, 0, s[:, others[0]] * s[:, others[1]])
    metal = np.where(IS_HF, np.cos(2 * np.pi * SITES[:, axis]), 0)
    return [pattern(q, c) for q in (layer, column, metal) for c in range(3)]


def eigenvalue(u, rotation, shift):
    """Factor gained by pattern u under r -> rotation r + shift (units of a)."""
    moved = SITES @ rotation.T + shift
    gap = moved[:, None, :] - SITES[None, :, :]
    gap = np.abs(gap - np.round(gap)).sum(axis=2)
    target = gap.argmin(axis=1)
    assert gap.min(axis=1).max() < 1e-9               # a symmetry of the crystal
    image = np.zeros_like(u)
    image[target] = u @ rotation.T
    value = np.sum(image * u) / np.sum(u * u)
    assert np.allclose(image, value * u, atol=1e-9)   # u is an eigenpattern
    return int(round(value))


def third(energy, a, b, c, h=STEP):
    total = 0.0
    for s, t, v in itertools.product((1, -1), repeat=3):
        total += s * t * v * energy(h * (s * a + t * b + v * c))
    return total / (8 * h**3)


def second(energy, a, h=STEP):
    return (energy(h * a) + energy(-h * a) - 2 * energy(0 * a)) / h**2


NAMES = [f + c for f in ('L_', 'C_', 'H_') for c in 'xyz']
POLAR = [pattern(np.where(IS_HF, 0, 1), c) for c in range(3)]
MODES = arm_modes(2)
LY, CY, CZ = MODES[1], MODES[4], MODES[5]

# Parities about several inversion centres, and behaviour under translation
INV = -np.eye(3)
parity = [eigenvalue(m, INV, np.zeros(3)) for m in MODES]
parity_other_hf = [eigenvalue(m, INV, np.array([1., 0, 1])) for m in MODES]
parity_midpoint = [eigenvalue(m, INV, np.array([.5, 0, .5])) for m in MODES]
assert parity == parity_other_hf
assert parity_midpoint == [-q for q in parity]
assert all(eigenvalue(p, INV, np.array(t)) == -1
           for p in POLAR for t in ([0., 0, 0], [.5, 0, .5]))
assert all(eigenvalue(m, np.eye(3), np.array([.5, 0, .5])) == -1 for m in MODES)

# Model crystal; the Ewald energy must not depend on the splitting parameter
strength = zero_pressure_strength(EDGE, RANGE)
energy = build_crystal(EDGE, strength, RANGE)
trial = 0.01 * np.random.default_rng(3).normal(size=(12, 3))
check = build_crystal(EDGE, strength, RANGE, alpha=5.0)
assert abs(energy(trial) - check(trial)) < 1e-7

# All couplings on one arm against the mirror prediction
mirrors = [np.diag([1 - 2 * (c == k) for c in range(3)]).astype(float)
           for k in range(3)]
mir_p = [[eigenvalue(p, m, np.zeros(3)) for m in mirrors] for p in POLAR]
mir_q = [[eigenvalue(q, m, np.zeros(3)) for m in mirrors] for q in MODES]
same, forbidden_opposite, allowed = [], [], {}
for k in range(3):
    for i in range(9):
        for j in range(i, 9):
            value = third(energy, POLAR[k], MODES[i], MODES[j])
            predicted = all(mir_p[k][m] * mir_q[i][m] * mir_q[j][m] == 1
                            for m in range(3))
            if parity[i] == parity[j]:
                assert not predicted
                same.append(abs(value))
            elif predicted:
                allowed[(k, i, j)] = value
            else:
                forbidden_opposite.append(abs(value))
assert max(same) < 1.0 and max(forbidden_opposite) < 1.0
assert min(abs(v) for v in allowed.values()) > 100.0

# Different arms: forbidden by translation whatever the parities
cross = max(abs(third(energy, p, q, r))
            for p in POLAR for q in MODES for r in arm_modes(0))
assert cross < 1.0

# Control: unequal cages remove inversion but keep all lattice translations
UNEQUAL = 0.10
broken = build_crystal(EDGE, strength, RANGE, unequal=UNEQUAL)
broken_same = max(abs(third(broken, POLAR[k], MODES[i], MODES[j]))
                  for k in range(3) for i in range(9) for j in range(i, 9)
                  if parity[i] == parity[j])
assert broken_same > 100.0

# Equal parity forbids every odd power of p, also for large mixed amplitudes
rng = np.random.default_rng(7)
shift = sum(c * p for c, p in zip(0.01 * rng.normal(size=3), POLAR))
odd_part = {}
for sign in (1, -1):
    mix = sum(0.01 * rng.normal() * m for m, q in zip(MODES, parity) if q == sign)
    odd_part[sign] = abs(energy(mix + shift) - energy(mix - shift))
    assert odd_part[sign] < 1e-8

# Coupling from the cage: direct lattice sum of third derivatives
cells = np.array(list(itertools.product(range(-12, 13), repeat=3)))
r_vec = EDGE * (0.25 - (cells[:, None, :] + HF[None, :, :]).reshape(-1, 3))
r = np.linalg.norm(r_vec, axis=1)
r_vec, r = r_vec[r < 11 * EDGE], r[r < 11 * EDGE]
f = strength * np.exp(-r / RANGE)
radial = -f * (1 / (RANGE * r)**3 + 3 / (RANGE**2 * r**4) + 3 / (RANGE * r**5))
radial += COULOMB * CHARGE[0] * CHARGE[-1] * (-15 / r**7)
g_sum = np.sum(np.prod(r_vec, axis=1) * radial)
gamma = third(energy, POLAR[0], LY, CZ)
assert abs(gamma / (8 * g_sum) - 1) < 2e-3   # finite step and finite sphere
six = [v for (k, i, j), v in allowed.items() if j < 6]
assert len(six) == 6 and np.allclose(six, gamma, rtol=1e-3)


def single_oxygen(index):
    unit = [np.zeros((12, 3)) for _ in range(3)]
    for c in range(3):
        unit[c][index, c] = 1
    return unit


cage_plus = third(energy, *single_oxygen(int(np.argmax(CAGE))))
cage_minus = third(energy, *single_oxygen(int(np.argmin(CAGE))))
assert abs(cage_plus + cage_minus) < 1.0
assert abs(cage_plus / g_sum - 1) < 2e-3

# Worked example: frozen column and layer modes drive the polar shift
C_AMP, L_AMP = 0.020, 0.010
stiffness = second(energy, POLAR[0])
assert stiffness > 0


def polarization(p, edge=EDGE):
    return -16 * p / edge**3 * TO_UC_CM2


def relaxed_shift(c_amp, l_amp):
    frozen, h = c_amp * CZ + l_amp * LY, 1e-4
    guess = -gamma * c_amp * l_amp / stiffness

    def slope(p):
        return (energy(frozen + (p + h) * POLAR[0])
                - energy(frozen + (p - h) * POLAR[0])) / (2 * h)
    return newton(slope, guess, x1=0.9 * guess, tol=1e-10)


p_tri = -gamma * C_AMP * L_AMP / stiffness
p_all = relaxed_shift(C_AMP, L_AMP)
p_flip = relaxed_shift(C_AMP, -L_AMP)
p_both = relaxed_shift(-C_AMP, -L_AMP)
assert abs(p_all + p_flip) < 1e-8 and abs(p_all - p_both) < 1e-8
deviation = [relaxed_shift(C_AMP * s, L_AMP * s) / (p_tri * s**2) - 1
             for s in (0.25, 0.125)]
assert abs(deviation[0]) < 0.05
assert 3 < deviation[0] / deviation[1] < 5   # omitted terms: relative order s^2
field = gamma * C_AMP * L_AMP / 16 * 10
probe = 0.005 * POLAR[0]
odd_opposite = (energy(C_AMP * CZ + L_AMP * LY + probe)
                - energy(C_AMP * CZ + L_AMP * LY - probe))
odd_same = (energy(C_AMP * CZ + L_AMP * CY + probe)
            - energy(C_AMP * CZ + L_AMP * CY - probe))
assert abs(odd_same) < 1e-8 < 1e-3 < abs(odd_opposite)

# Sizes of effects left out of the trilinear estimate
depolarizing = 256 * 4 * np.pi * COULOMB / EDGE**3
open_factor = stiffness / (stiffness + depolarizing)
site_k = second(energy, single_oxygen(4)[0])
assert site_k > 0
mass = 15.999 * sc.atomic_mass
omega = np.sqrt(site_k * sc.e * 1e18 / mass)
rms = np.sqrt(sc.hbar / (2 * mass * omega)
              / np.tanh(sc.hbar * omega / (2 * sc.k * 300))) * 1e9


def trilinear_polarization(edge, s, rho):
    model = build_crystal(edge, s, rho)
    k = second(model, POLAR[0])
    assert k > 0
    shift_x = -third(model, POLAR[0], LY, CZ) * C_AMP * L_AMP / k
    return polarization(shift_x, edge)


pol_strained = trilinear_polarization(1.01 * EDGE, strength, RANGE)
pol_short = trilinear_polarization(EDGE, zero_pressure_strength(EDGE, 0.030), 0.030)

print(f"cubic edge a = {EDGE:.3f} nm; repulsion range = {RANGE:.3f} nm")
print(f"charges Hf, O = {CHARGE[0]:+.0f}, {CHARGE[-1]:+.0f} e")
print(f"repulsion strength from zero pressure = {strength:.1f} eV")
print("parity about Hf:", ", ".join(f"{n} {q:+d}" for n, q in zip(NAMES, parity)))
print("parity about Hf-Hf midpoint (a/4,0,a/4):",
      ", ".join(f"{n} {q:+d}" for n, q in zip(NAMES, parity_midpoint)))
print(f"equal-parity products tested = {len(same)}")
print(f"largest equal-parity coupling = {max(same):.1e} eV/nm^3")
print(f"opposite-parity products tested = {len(allowed) + len(forbidden_opposite)}")
print(f"opposite-parity products allowed by mirrors = {len(allowed)}")
print(f"largest mirror-forbidden coupling = {max(forbidden_opposite):.1e} eV/nm^3")
for (k, i, j), v in allowed.items():
    print(f"  coupling p_{'xyz'[k]} {NAMES[i]} {NAMES[j]} = {v:.4e} eV/nm^3")
print(f"largest coupling between different arms = {cross:.1e} eV/nm^3")
print(f"control, cage repulsions changed by +/- {100 * UNEQUAL:.0f} %:")
print(f"  largest equal-parity coupling = {broken_same:.3e} eV/nm^3")
print(f"odd-in-p energy, mixed even modes = {odd_part[1]:.1e} eV per cell")
print(f"odd-in-p energy, mixed odd modes = {odd_part[-1]:.1e} eV per cell")
print(f"cage derivative g, lattice sum = {g_sum:.4e} eV/nm^3")
print(f"cage derivative, orientation + = {cage_plus:.4e} eV/nm^3")
print(f"cage derivative, orientation - = {cage_minus:.4e} eV/nm^3")
print(f"8 g = {8 * g_sum:.4e}; gamma = {gamma:.4e} eV/nm^3")
print(f"polar stiffness K = {stiffness:.1f} eV/nm^2 per cell")
print(f"stiffness of C_z = {second(energy, CZ):.1f} eV/nm^2 per cell")
print(f"stiffness of L_y = {second(energy, LY):.1f} eV/nm^2 per cell")
print(f"frozen amplitudes C_z = {C_AMP:.3f} nm, L_y = {L_AMP:.3f} nm")
print(f"effective field along x = {field:.2f} MV/cm")
print(f"trilinear shift p_x = {p_tri:.5f} nm")
print(f"trilinear polarization = {polarization(p_tri):.2f} uC/cm^2")
print(f"all-order shift p_x = {p_all:.5f} nm; L_y reversed: {p_flip:.5f} nm")
print(f"all-order shift, both X modes reversed = {p_both:.5f} nm")
print(f"all-order polarization = {polarization(p_all):.2f} uC/cm^2")
print(f"relative deviation at 1/4, 1/8 amplitudes = "
      f"{100 * deviation[0]:.3f}, {100 * deviation[1]:.3f} %")
print(f"E(p)-E(-p) at p_x = 0.005 nm, C_z with L_y = {1e3 * odd_opposite:.2f} meV")
print(f"E(p)-E(-p) at p_x = 0.005 nm, C_z with C_y = {1e3 * odd_same:.1e} meV")
print(f"polarization left with no screening charge = "
      f"{open_factor * polarization(p_tri):.2f} uC/cm^2")
print(f"oxygen rms motion per axis at 300 K (Einstein) = {rms:.4f} nm")
print(f"trilinear polarization, edge +1 % = {pol_strained:.2f} uC/cm^2")
print(f"trilinear polarization, range 0.030 nm = {pol_short:.2f} uC/cm^2")
print(f"polarization from applied 1 MV/cm = "
      f"{polarization(-16 * 0.1 / stiffness):.2f} uC/cm^2")
print("ALL CHECKS PASSED")
```

It prints:

```
cubic edge a = 0.510 nm; repulsion range = 0.035 nm
charges Hf, O = +4, -2 e
repulsion strength from zero pressure = 1405.6 eV
parity about Hf: L_x +1, L_y +1, L_z +1, C_x -1, C_y -1, C_z -1, H_x -1, H_y -1, H_z -1
parity about Hf-Hf midpoint (a/4,0,a/4): L_x -1, L_y -1, L_z -1, C_x +1, C_y +1, C_z +1, H_x +1, H_y +1, H_z +1
equal-parity products tested = 81
largest equal-parity coupling = 1.7e-04 eV/nm^3
opposite-parity products tested = 54
opposite-parity products allowed by mirrors = 13
largest mirror-forbidden coupling = 1.7e-04 eV/nm^3
  coupling p_x L_x H_z = 1.5281e+05 eV/nm^3
  coupling p_x L_y C_z = -1.4912e+05 eV/nm^3
  coupling p_x L_z C_y = -1.4912e+05 eV/nm^3
  coupling p_x L_z H_x = 1.5281e+05 eV/nm^3
  coupling p_y L_x C_z = -1.4912e+05 eV/nm^3
  coupling p_y L_y H_z = 1.5281e+05 eV/nm^3
  coupling p_y L_z C_x = -1.4912e+05 eV/nm^3
  coupling p_y L_z H_y = 1.5281e+05 eV/nm^3
  coupling p_z L_x C_y = -1.4912e+05 eV/nm^3
  coupling p_z L_x H_x = 1.5281e+05 eV/nm^3
  coupling p_z L_y C_x = -1.4912e+05 eV/nm^3
  coupling p_z L_y H_y = 1.5281e+05 eV/nm^3
  coupling p_z L_z H_z = 3.8982e+05 eV/nm^3
largest coupling between different arms = 2.3e-04 eV/nm^3
control, cage repulsions changed by +/- 10 %:
  largest equal-parity coupling = 5.677e+04 eV/nm^3
odd-in-p energy, mixed even modes = 5.7e-14 eV per cell
odd-in-p energy, mixed odd modes = 5.7e-14 eV per cell
cage derivative g, lattice sum = -1.8638e+04 eV/nm^3
cage derivative, orientation + = -1.8640e+04 eV/nm^3
cage derivative, orientation - = 1.8640e+04 eV/nm^3
8 g = -1.4910e+05; gamma = -1.4912e+05 eV/nm^3
polar stiffness K = 3741.5 eV/nm^2 per cell
stiffness of C_z = 504.8 eV/nm^2 per cell
stiffness of L_y = 1921.5 eV/nm^2 per cell
frozen amplitudes C_z = 0.020 nm, L_y = 0.010 nm
effective field along x = -18.64 MV/cm
trilinear shift p_x = 0.00797 nm
trilinear polarization = -15.40 uC/cm^2
all-order shift p_x = 0.00663 nm; L_y reversed: -0.00663 nm
all-order shift, both X modes reversed = 0.00663 nm
all-order polarization = -12.81 uC/cm^2
relative deviation at 1/4, 1/8 amplitudes = -1.350, -0.348 %
E(p)-E(-p) at p_x = 0.005 nm, C_z with L_y = -311.87 meV
E(p)-E(-p) at p_x = 0.005 nm, C_z with C_y = 5.7e-11 meV
polarization left with no screening charge = -1.49 uC/cm^2
oxygen rms motion per axis at 300 K (Einstein) = 0.0047 nm
trilinear polarization, edge +1 % = -15.09 uC/cm^2
trilinear polarization, range 0.030 nm = -16.34 uC/cm^2
polarization from applied 1 MV/cm = 0.83 uC/cm^2
ALL CHECKS PASSED
```
